**KLI potential from a constant OEP denominator: lattice tests and silane**

Replacing every denominator ε_i − ε_j (j≠i) in the exchange-only OEP equation by one constant gives v_x = (1/n)Σφ_i²(u_i + c_i). Here φ_i are the occupied orbitals of one spin, n is their density, u_iφ_i is Fock exchange acting on φ_i, and the shifts c_i solve N−1 linear equations with c_HOMO = 0. On a lattice, the program asserts that the OEP functional derivative agrees with finite differences and that a brute-force constant-denominator solution agrees with the linear equations. It also asserts the form of the discarded divergence term, the energy order HF < OEP < KLI for the box, and the −e²/(4πε0x) tail in a finite well to 3%. In the box, KLI lies 6.5 meV above OEP, although the two potentials differ by 0.35 eV rms. For SiH4 in def2-TZVPD, the shifts are asserted against analytic exchange integrals, and the exchange part of the potential at 0.6 nm against a multipole expansion. The KLI energy lies 0.22 eV above Hartree-Fock. The output also shows that the full silane potential at 0.6 nm on a cube axis is only 0.13 of −e²/(4πε0r) in this Gaussian basis. The printed LUMO and gap also depend on the basis: the gap is 8.98 eV here and 8.89 eV in aug-cc-pVTZ.

## Numerical check

```python
"""
Result under test: if all energy denominators e_i - e_j (j != i) in the
exchange-only optimized-effective-potential (OEP) equation are replaced by one
constant, the solution is the Krieger-Li-Iafrate (KLI) potential
    v_x = (1/n) sum_i phi_i^2 (u_i + c_i),    c_i = <v_x>_i - <u_i>_i,
    sum_i (delta_ji - M_ji) c_i = <v_Slater>_j - <u_j>_j,   c_HOMO = 0,
    M_ji = integral phi_j^2 phi_i^2 / n.
phi_i: real occupied orbitals of one spin; n: their density; u_i phi_i = K phi_i
with K the Fock exchange operator; <.>_i: average over phi_i^2.
Part 1: three same-spin electrons on a 1D lattice (complete finite basis), eV, nm.
Part 2: the SiH4 molecule, computed in Hartree units and printed in eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh, cho_factor, cho_solve
from pyscf import gto, scf, dft, df, mp, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9          # nm


def kli_potential(rho, rho_u, w):
    """rho[g,i] = phi_i^2, rho_u[g,i] = phi_i K phi_i, w = quadrature weights.
    The last orbital is the HOMO."""
    n = rho.sum(axis=1)
    inv_n = np.where(n > 1e-20, 1.0 / np.maximum(n, 1e-20), 0.0)
    slater = rho_u.sum(axis=1) * inv_n
    overlap = rho.T @ (rho * (w * inv_n)[:, None])
    rhs = rho.T @ (w * slater) - w @ rho_u
    shifts = np.zeros(rho.shape[1])
    matrix = np.eye(len(shifts)) - overlap
    shifts[:-1] = np.linalg.solve(matrix[:-1, :-1], rhs[:-1])
    return slater + (rho @ shifts) * inv_n, shifts, overlap, rhs, slater


# ---------------------------------------------------------------- Part 1
N = 3
POINTS = 50
LENGTH, SOFT, TILT = 0.5, 0.1, 2.0                               # nm, nm, eV
step = LENGTH / (POINTS + 1)
x = step * np.arange(1, POINTS + 1)
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18      # eV nm^2
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9          # eV nm
kinetic = hbar2_2m / step**2 * (2 * np.eye(POINTS)
                                - np.eye(POINTS, k=1) - np.eye(POINTS, k=-1))
repulsion = coulomb / np.sqrt((x[:, None] - x[None, :])**2 + SOFT**2)
v_ext = TILT * x / LENGTH


def exchange_matrix(p):
    return -repulsion * (p[:, :N] @ p[:, :N].T)


def hartree(p):
    return repulsion @ (p[:, :N]**2).sum(axis=1)


def energy_of_orbitals(p):
    dm = p[:, :N] @ p[:, :N].T
    n = np.diag(dm)
    return (np.sum(kinetic * dm) + v_ext @ n + 0.5 * n @ hartree(p)
            + 0.5 * np.sum(exchange_matrix(p) * dm))


def states(v):
    return eigh(kinetic + np.diag(v))


def orbital_shifts(e, p, v_x):
    """psi_i = sum_{j != i} phi_j <j|K - v_x|i> / (e_i - e_j)."""
    elements = p.T @ (exchange_matrix(p) - np.diag(v_x)) @ p[:, :N]
    psi = np.zeros((POINTS, N))
    for i in range(N):
        gap = e[i] - e
        gap[i] = np.inf
        psi[:, i] = p @ (elements[:, i] / gap)
    return psi


def brute_force(e, p, kind):
    """Solve the OEP equation on the lattice for the chosen denominators."""
    K = exchange_matrix(p)
    response = np.zeros((POINTS, POINTS))
    source = np.zeros(POINTS)
    for i in range(N):
        product = p[:, [i]] * p
        if kind == "true":
            gap = e[i] - e
            gap[i] = np.inf
            weight = 1.0 / gap
        else:
            weight = np.ones(POINTS)
            weight[i] = 0.0
            if kind == "virtual only":
                weight[:N] = 0.0
        response += (product * weight) @ product.T
        source += product @ (weight * (p.T @ K @ p[:, i]))
    v = np.linalg.lstsq(response, source, rcond=1e-11)[0]
    homo = p[:, N - 1]
    return v + homo @ K @ homo - homo**2 @ v


def lattice_kli(p):
    occ = p[:, :N]
    return kli_potential(occ**2, occ * (exchange_matrix(p) @ occ), np.ones(POINTS))


def self_consistent(potential):
    v = v_ext.copy()
    for _ in range(400):
        e, p = states(v)
        v_x = potential(e, p)
        change = v_ext + hartree(p) + v_x - v
        if np.abs(change).max() < 1e-8:
            break
        v = v + 0.3 * change
    assert np.abs(change).max() < 1e-7
    return e, p, v_x, energy_of_orbitals(p)


# The functional derivative dE/dv_s against finite differences.
trial = v_ext + 4.0 * np.cos(3 * x / LENGTH)
e_t, p_t = states(trial)
v_x_trial = trial - v_ext - hartree(p_t)
gradient = 2 * np.sum(p_t[:, :N] * orbital_shifts(e_t, p_t, v_x_trial), axis=1)
numeric = []
probe = [5, 14, 25, 37, 45]
for k in probe:
    bump = np.zeros(POINTS)
    bump[k] = 1e-3
    numeric.append((energy_of_orbitals(states(trial + bump)[1])
                    - energy_of_orbitals(states(trial - bump)[1])) / 2e-3)
gradient_error = np.abs(np.array(numeric) - gradient[probe]).max()
assert np.abs(gradient[probe]).max() > 1e-4
assert gradient_error < 1e-7

# One constant for all denominators gives KLI.
constant_error = np.abs(brute_force(e_t, p_t, "constant") - lattice_kli(p_t)[0]).max()
assert constant_error < 1e-7

# Occupied-occupied pairs cancel with true denominators, not with a constant.
elements = p_t[:, :N].T @ (exchange_matrix(p_t) - np.diag(v_x_trial)) @ p_t[:, :N]
pair_true, pair_const = np.zeros(POINTS), np.zeros(POINTS)
for i in range(N):
    for j in range(N):
        if i != j:
            term = p_t[:, i] * p_t[:, j] * elements[j, i]
            pair_true += term / (e_t[i] - e_t[j])
            pair_const += term
assert np.abs(pair_true).max() < 1e-12 and np.abs(pair_const).max() > 1e-4

e_k, p_k, v_kli, E_kli = self_consistent(lambda e, p: lattice_kli(p)[0])
e_o, p_o, v_oep, E_oep = self_consistent(lambda e, p: brute_force(e, p, "true"))
E_lhf = self_consistent(lambda e, p: brute_force(e, p, "virtual only"))[3]
E_slater = self_consistent(lambda e, p: lattice_kli(p)[4])[3]
fock = kinetic + np.diag(v_ext)
for _ in range(400):
    p_h = eigh(fock)[1]
    change = (kinetic + np.diag(v_ext + hartree(p_h)) + exchange_matrix(p_h) - fock)
    if np.abs(change).max() < 1e-8:
        break
    fock = fock + 0.3 * change
assert np.abs(change).max() < 1e-7
E_hf = energy_of_orbitals(p_h)
assert E_hf < E_oep < E_kli and E_oep <= E_lhf + 1e-9

# The term that KLI drops, as a divergence, against the exact OEP potential.
occ = p_o[:, :N]
n_o = (occ**2).sum(axis=1)
K_o = exchange_matrix(p_o)
c_oep = (occ**2).T @ v_oep - np.sum(occ * (K_o @ occ), axis=0)
kli_form = (np.sum(occ * (K_o @ occ), axis=1) + occ**2 @ c_oep) / n_o
phi_pad = np.pad(occ, ((1, 1), (0, 0)))
psi_pad = np.pad(orbital_shifts(e_o, p_o, v_oep), ((1, 1), (0, 0)))
flux = np.sum(0.5 * (psi_pad[1:] + psi_pad[:-1]) * np.diff(phi_pad, axis=0), axis=1)
dropped = 2 * hbar2_2m / step**2 * np.diff(flux) / n_o
dropped_error = np.abs(v_oep - kli_form - dropped).max()
assert dropped_error < 1e-5
assert abs(n_o @ dropped) < 1e-6
dropped_rms = np.sqrt(n_o @ dropped**2 / N)
potential_rms = np.sqrt(n_o @ (v_kli - v_oep)**2 / N)

_, c_k, M_k, rhs_k, _ = lattice_kli(p_k)
assert np.abs(M_k.sum(axis=1) - 1).max() < 1e-12 and abs(rhs_k.sum()) < 1e-10
assert np.linalg.eigvalsh(np.eye(N) - M_k)[1] > 1e-3

print(f"box length, softening: {LENGTH} nm, {SOFT} nm; tilt {TILT} eV")
print(f"lattice points: {POINTS}; electrons of one spin: {N}")
print(f"dE/dv_s, formula minus finite difference: {gradient_error:.1e}")
print(f"constant denominators minus KLI: {constant_error:.1e} eV")
print(f"box M11, M12, M22: {M_k[0,0]:.5f} {M_k[0,1]:.5f} {M_k[1,1]:.5f}")
print(f"box right sides 1, 2: {rhs_k[0]:.5f} {rhs_k[1]:.5f} eV")
print(f"box shifts c1, c2: {c_k[0]:.4f} {c_k[1]:.4f} eV")
print(f"box Hartree-Fock energy: {E_hf:.5f} eV")
print(f"box excess over HF, OEP: {1e3*(E_oep-E_hf):.3f} meV")
print(f"box excess over HF, KLI: {1e3*(E_kli-E_hf):.3f} meV")
print(f"box excess over HF, localized HF: {1e3*(E_lhf-E_hf):.3f} meV")
print(f"box excess over HF, Slater potential: {1e3*(E_slater-E_hf):.3f} meV")
print(f"box rms dropped divergence term: {dropped_rms:.4f} eV")
print(f"box rms KLI minus OEP potential: {potential_rms:.4f} eV")

# Far field in a finite well: exponential tails, so the HOMO outlives the rest.
# The well covers 29 lattice points, an effective width of 0.483 nm.
WELL_WIDTH, WELL_DEPTH, WELL_BOX = 0.5, 16.0, 5.0                # nm, eV, nm
xw = np.linspace(-WELL_BOX / 2, WELL_BOX / 2, 301)[1:-1]
hw = xw[1] - xw[0]
size = len(xw)
well = np.where(np.abs(xw) < WELL_WIDTH / 2, -WELL_DEPTH, 0.0)
e_w, p_w = eigh(hbar2_2m / hw**2 * (2 * np.eye(size) - np.eye(size, k=1)
                                    - np.eye(size, k=-1)) + np.diag(well))
occ_w = p_w[:, :N]
K_w = -coulomb / np.sqrt((xw[:, None] - xw)**2 + SOFT**2) * (occ_w @ occ_w.T)
v_w = kli_potential(occ_w**2, occ_w * (K_w @ occ_w), np.ones(size))[0]
near, far = (np.argmin(np.abs(xw - d)) for d in (0.75, 1.5))
ratio_near, ratio_far = (-v_w[k] * xw[k] / coulomb for k in (near, far))
print(f"nominal well width, depth: {WELL_WIDTH} nm, {WELL_DEPTH} eV; HOMO {e_w[N-1]:.3f} eV")
print(f"well v_x over -e2/(4 pi eps0 x) at {xw[near]:.2f} nm: {ratio_near:.4f}")
print(f"well v_x over -e2/(4 pi eps0 x) at {xw[far]:.2f} nm: {ratio_far:.4f}")
assert e_w[N - 1] < 0
assert abs(ratio_far - 1) < 0.03               # HOMO quadrupole remains

# ---------------------------------------------------------------- Part 2
BOND = 0.148                                                     # nm
TEMPERATURE = 900.0                                              # K
NOCC = 9


def silane(basis, stretch=0.0, bend=0.0, charge=0):
    atoms = [["Si", (0.0, 0.0, 0.0)]]
    for s in ((1, 1, 1), (1, -1, -1), (-1, 1, -1), (-1, -1, 1)):
        s = np.array(s, float)
        place = ((BOND / BOHR + stretch) * s / np.sqrt(3)
                 + bend * s * np.array([-1, -1, 2]) / np.sqrt(6))
        atoms.append(["H", tuple(place)])
    return gto.M(atom=atoms, basis=basis, unit="Bohr", charge=charge,
                 spin=charge, verbose=0)


def hartree_fock(mol):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-10
    mf.kernel()
    assert mf.converged
    return mf


mol = silane("def2-tzvpd")
auxmol = df.addons.make_auxmol(mol, "def2-universal-jkfit")
metric = cho_factor(auxmol.intor("int2c2e"))
grids = dft.gen_grid.Grids(mol)
grids.atom_grid = {"Si": (75, 194), "H": (40, 110)}
grids.build()
keep = grids.weights > 0
coords, weights = grids.coords[keep], grids.weights[keep]


def aux_potential(points):
    """Coulomb potential of each fitting function at the points."""
    charges = gto.fakemol_for_charges(points)
    return gto.mole.intor_cross("int2c2e_sph", auxmol, charges)


def orbital_exchange(C, phi, three, aux_pot):
    """phi_i K phi_i at the points, from density-fitted pair potentials."""
    half = np.tensordot(C.T, three, axes=1)
    pairs = np.einsum("inP,nj->ijP", half, C, optimize=True)
    fit = cho_solve(metric, pairs.reshape(NOCC * NOCC, -1).T)
    pot = (aux_pot.T @ fit).reshape(-1, NOCC, NOCC)
    return -phi * np.einsum("gj,gij->gi", phi, pot)


grid_pot = aux_potential(coords)
far_field = -1.0 / np.linalg.norm(coords, axis=1)


def molecular_kli(C, ao, three):
    phi = ao @ C
    norms = weights @ phi**2
    phi = phi / np.sqrt(norms)                 # exact norm on the quadrature
    result = kli_potential(phi**2, orbital_exchange(C, phi, three, grid_pot), weights)
    n = (phi**2).sum(axis=1)
    # Where the density underflows, the potential is its known far field.
    return np.where(n > 1e-20, result[0], far_field), result[1], result[2], norms, n


def solve_kli(mf):
    m = mf.mol
    ao = m.eval_gto("GTOval_sph", coords)
    three = df.incore.aux_e2(m, auxmol, "int3c2e", aosym="s1")
    S, h = mf.get_ovlp(), mf.get_hcore()
    F = mf.get_fock()
    accelerator = lib.diis.DIIS()
    accelerator.space = 8
    for _ in range(40):
        eps, C = eigh(F, S)
        occ = C[:, :NOCC]
        dm = 2 * occ @ occ.T
        v, c, M, norms, n = molecular_kli(occ, ao, three)
        Vx = ao.T @ (ao * (weights * v)[:, None])
        new = h + mf.get_j(m, dm) + Vx
        residual = np.abs(new - F).max()
        if residual < 2e-6:
            break
        F = accelerator.update(new, xerr=new - F)
    assert residual < 2e-5
    return dict(eps=eps, C=C, dm=dm, v=v, c=c, M=M, norms=norms, n=n, Vx=Vx,
                ao=ao, three=three, E=mf.energy_tot(dm))


mf = hartree_fock(mol)
kli = solve_kli(mf)
C, occ, eps = kli["C"], kli["C"][:, :NOCC], kli["eps"]
assert np.abs(kli["norms"] - 1).max() < 1e-3

# Shifts from the linear equations against analytic exchange integrals.
K_exact = -0.5 * mf.get_k(mol, kli["dm"])
difference = C.T @ (kli["Vx"] - K_exact) @ C
shift_error = np.abs(np.diag(difference)[:NOCC] - kli["c"]).max()
assert shift_error < 5e-3                      # quadrature and fitting error
assert np.abs(kli["c"][6:]).max() < 1e-4       # equal shifts in the HOMO shell
excess = kli["E"] - mf.e_tot
assert excess > 0
discontinuity = -(difference[NOCC, NOCC] - difference[NOCC - 1, NOCC - 1])
gap = eps[NOCC] - eps[NOCC - 1]

# Rotation inside the HOMO shell, and rotation of two unlike orbitals.
rotation = np.linalg.qr(np.array([[1., 2., 0.], [0., 1., 3.], [2., 0., 1.]]))[0]
inside = occ.copy()
inside[:, 6:] = occ[:, 6:] @ rotation
mixed = occ.copy()
mixed[:, 1] = (occ[:, 1] + occ[:, 5]) / np.sqrt(2)
mixed[:, 5] = (occ[:, 1] - occ[:, 5]) / np.sqrt(2)


def rms_change(orbitals):
    v = molecular_kli(orbitals, kli["ao"], kli["three"])[0]
    return np.sqrt(weights @ (kli["n"] * (v - kli["v"])**2) / NOCC) * HARTREE


change_inside, change_mixed = rms_change(inside), rms_change(mixed)
assert change_inside < 1e-3 and change_mixed > 1e-2

print(f"SiH4 bond length: {BOND} nm; basis functions: {mol.nao}")
print(f"grid points: {len(weights)}; fitting functions: {auxmol.nao}")
for label, index in (("Si 1s", 0), ("Si 2s", 1), ("Si 2p", 2),
                     ("valence a1", 5), ("valence t2 (HOMO)", 8)):
    print(f"{label}: energy {eps[index]*HARTREE:.2f} eV, "
          f"shift {kli['c'][index]*HARTREE:.3f} eV")
print(f"shift error against analytic integrals: {shift_error*HARTREE:.4f} eV")
print(f"HF total energy: {mf.e_tot*HARTREE:.3f} eV = {mf.e_tot:.6f} hartree")
print(f"KLI energy excess over HF: {excess*HARTREE:.4f} eV")
print(f"HF HOMO energy: {mf.mo_energy[NOCC-1]*HARTREE:.3f} eV")
print(f"KLI HOMO, LUMO: {eps[NOCC-1]*HARTREE:.3f} {eps[NOCC]*HARTREE:.3f} eV")
print(f"KLI orbital gap: {gap*HARTREE:.3f} eV")
print(f"rms change, HOMO shell rotated: {change_inside:.1e} eV")
print(f"rms change, Si 2s and valence a1 mixed: {change_mixed:.3f} eV")

# Outer region on a cube axis: the exchange part against a multipole expansion
# of the pair densities (charge, dipole, quadrupole) from analytic moments.
TAIL = 0.6                                                       # nm
r_tail = TAIL / BOHR
point = np.array([[r_tail, 0.0, 0.0]])
phi_tail = (mol.eval_gto("GTOval_sph", point) @ occ)[0]
n_tail = phi_tail @ phi_tail
slater_tail = orbital_exchange(occ, phi_tail[None, :], kli["three"],
                               aux_potential(point)).sum() / n_tail
shift_tail = phi_tail**2 @ kli["c"] / n_tail
homo_share = np.sum(phi_tail[6:]**2) / n_tail
dipole = mol.intor("int1e_r")[0]
second = mol.intor("int1e_rr")
quadrupole = 0.5 * (2 * second[0] - second[4] - second[8])
moments = (np.eye(NOCC) / r_tail + occ.T @ dipole @ occ / r_tail**2
           + occ.T @ quadrupole @ occ / r_tail**3)
multipole_tail = -phi_tail @ moments @ phi_tail / n_tail
tail_ratio = -(slater_tail + shift_tail) * r_tail
print(f"at {TAIL} nm, -e2/(4 pi eps0 r): {-HARTREE/r_tail:.3f} eV")
print(f"  exchange part, multipoles: {slater_tail*HARTREE:.3f} "
      f"{multipole_tail*HARTREE:.3f} eV")
print(f"  shift part: {shift_tail*HARTREE:.3f} eV; HOMO share of n: {homo_share:.3f}")
print(f"  v_x over -e2/(4 pi eps0 r): {tail_ratio:.3f}")
assert abs(slater_tail / multipole_tail - 1) < 0.03   # higher multipoles remain

# Sizes of what the example leaves out.
correlation = mp.MP2(mf, frozen=5).kernel()[0]
other = solve_kli(hartree_fock(silane("def2-svpd")))
other_gap = other["eps"][NOCC] - other["eps"][NOCC - 1]
small_mol = silane("def2-svp")
small = hartree_fock(small_mol)
relativistic = scf.RHF(small_mol).sfx2c1e()
relativistic.kernel()
cation = scf.UHF(silane("def2-svp", charge=1))
cation.max_cycle = 200
up, down = small.mo_coeff[:, :NOCC], small.mo_coeff[:, :NOCC - 1]
cation.kernel(dm0=np.array([up @ up.T, down @ down.T]))
assert relativistic.converged and cation.converged
relaxed = cation.e_tot - small.e_tot
ion_correlation = (mp.MP2(cation, frozen=5).kernel()[0]
                   - mp.MP2(small, frozen=5).kernel()[0])
print(f"neglected exchange discontinuity in gap: {discontinuity*HARTREE:.3f} eV")
print(f"neglected valence MP2 correlation energy: {correlation*HARTREE:.3f} eV")
print(f"ionization, relaxation: {(relaxed+small.mo_energy[NOCC-1])*HARTREE:.3f} eV")
print(f"ionization, MP2 correlation: {ion_correlation*HARTREE:.3f} eV")
print(f"scalar relativity, total energy: {(relativistic.e_tot-small.e_tot)*HARTREE:.2f} eV")
shift_rel = relativistic.mo_energy[NOCC - 1] - small.mo_energy[NOCC - 1]
print(f"scalar relativity, HOMO: {shift_rel*HARTREE:.4f} eV")
print(f"def2-SVPD minus def2-TZVPD, KLI HOMO: "
      f"{(other['eps'][NOCC-1]-eps[NOCC-1])*HARTREE:.3f} eV")
print(f"def2-SVPD minus def2-TZVPD, KLI gap: {(other_gap-gap)*HARTREE:.3f} eV")

# Four hydrogens move by equal distances d in each of these modes; Si is at rest.
mass = 4 * small_mol.atom_mass_list(isotope_avg=True)[1] * const.atomic_mass / const.m_e
thermal = const.k * TEMPERATURE / const.e / HARTREE
delta = 0.05                                                     # bohr
print(f"temperature for nuclear motion: {TEMPERATURE:.0f} K")
for mode in ("stretch", "bend"):
    plus = hartree_fock(silane("def2-svp", **{mode: delta}))
    minus = hartree_fock(silane("def2-svp", **{mode: -delta}))
    curvature = (plus.e_tot + minus.e_tot - 2 * small.e_tot) / delta**2
    assert curvature > 0
    omega = np.sqrt(curvature / mass)
    amplitude = np.sqrt(1 / (2 * mass * omega) / np.tanh(omega / (2 * thermal)))
    slope = np.abs(plus.mo_energy[6:9] - small.mo_energy[6:9]).max() / delta
    print(f"{mode}: quantum {omega*HARTREE:.3f} eV, rms d {amplitude*BOHR:.4f} nm, "
          f"HOMO {slope*amplitude*HARTREE:.3f} eV")

print("ALL CHECKS PASSED")
```

It prints:

```
box length, softening: 0.5 nm, 0.1 nm; tilt 2.0 eV
lattice points: 50; electrons of one spin: 3
dE/dv_s, formula minus finite difference: 2.2e-10
constant denominators minus KLI: 6.3e-13 eV
box M11, M12, M22: 0.39722 0.30391 0.43172
box right sides 1, 2: 0.79888 0.21191 eV
box shifts c1, c2: 2.0720 1.4810 eV
box Hartree-Fock energy: 46.12613 eV
box excess over HF, OEP: 16.423 meV
box excess over HF, KLI: 22.897 meV
box excess over HF, localized HF: 22.870 meV
box excess over HF, Slater potential: 41.339 meV
box rms dropped divergence term: 0.3246 eV
box rms KLI minus OEP potential: 0.3496 eV
nominal well width, depth: 0.5 nm, 16.0 eV; HOMO -6.506 eV
well v_x over -e2/(4 pi eps0 x) at 0.75 nm: 1.0716
well v_x over -e2/(4 pi eps0 x) at 1.50 nm: 1.0126
SiH4 bond length: 0.148 nm; basis functions: 79
grid points: 22574; fitting functions: 200
Si 1s: energy -1784.04 eV, shift 86.659 eV
Si 2s: energy -144.29 eV, shift 21.848 eV
Si 2p: energy -100.67 eV, shift 14.022 eV
valence a1: energy -17.92 eV, shift 1.966 eV
valence t2 (HOMO): energy -13.14 eV, shift 0.000 eV
shift error against analytic integrals: 0.0005 eV
HF total energy: -7925.534 eV = -291.258005 hartree
KLI energy excess over HF: 0.2207 eV
HF HOMO energy: -13.239 eV
KLI HOMO, LUMO: -13.141 -4.164 eV
KLI orbital gap: 8.977 eV
rms change, HOMO shell rotated: 3.2e-13 eV
rms change, Si 2s and valence a1 mixed: 10.960 eV
at 0.6 nm, -e2/(4 pi eps0 r): -2.400 eV
  exchange part, multipoles: -2.154 -2.151 eV
  shift part: 1.839 eV; HOMO share of n: 0.269
  v_x over -e2/(4 pi eps0 r): 0.131
neglected exchange discontinuity in gap: 7.042 eV
neglected valence MP2 correlation energy: -3.602 eV
ionization, relaxation: -1.124 eV
ionization, MP2 correlation: 0.573 eV
scalar relativity, total energy: -14.82 eV
scalar relativity, HOMO: 0.0066 eV
def2-SVPD minus def2-TZVPD, KLI HOMO: 0.014 eV
def2-SVPD minus def2-TZVPD, KLI gap: 0.067 eV
temperature for nuclear motion: 900 K
stretch: quantum 0.293 eV, rms d 0.0043 nm, HOMO 0.158 eV
bend: quantum 0.129 eV, rms d 0.0077 nm, HOMO 0.337 eV
ALL CHECKS PASSED
```
